# Relativistic speed limit of domain walls in a simple-cubic antiferromagnet: test program

```python
"""Speed limit of a domain wall in a simple-cubic Heisenberg antiferromagnet.

Result under test, for steady motion: c = 2 sqrt(3) J S a / hbar, with each
bond counted once in
H = J sum_bonds S_i.S_j - D sum (S_i^z)^2 - h sum eta_i S_i^z, eta_i = +1 or -1.
A driven wall has v = u / sqrt(1 + (u/c)^2), u = h * rest_width / (alpha hbar),
and width = rest_width * sqrt(1 - (v/c)^2), rest_width = a sqrt(J / (2 D)).
J exchange, S spin, a spacing, D easy-axis anisotropy, h staggered drive,
alpha Gilbert damping. Spins are S (eta n + l): n Neel vector, l net moment.
Internal units: energy J S, length a, time hbar/(J S).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Chosen model parameters
exchange_spin = 0.005      # J S in eV
spacing = 0.4              # nm
spin = 2.5
anisotropy = 1.0e-5        # D in eV
damping = 0.01
exchange = exchange_spin / spin
d_ratio = anisotropy / exchange

hbar_ev_ps = const.hbar / const.e * 1e12
boltzmann_ev = const.k / const.e
bohr_magneton_ev = const.physical_constants["Bohr magneton in eV/T"][0]
speed_unit = exchange_spin * spacing / hbar_ev_ps     # nm/ps = km/s

c_formula = 2 * np.sqrt(3)
rest_width = np.sqrt(1 / (2 * d_ratio))
gap_formula = np.sqrt(24 * d_ratio)

# Magnon speed from the linearised precession matrix of a real-space lattice
length = 40
sites = [(x, y, z) for x in range(length) for y in range(2) for z in range(2)]
index = {site: i for i, site in enumerate(sites)}
steps = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
matrix = 6 * np.eye(len(sites))
for (x, y, z), i in index.items():
    for sx, sy, sz in steps:
        matrix[i, index[(x + sx) % length, (y + sy) % 2, (z + sz) % 2]] += 1
signs = np.array([(-1) ** sum(site) for site in sites])
frequencies = np.abs(np.linalg.eigvals(signs[:, None] * matrix))
lattice_speed = frequencies[frequencies > 1e-2].min() / (2 * np.pi / length)
# finite wavelength lowers the speed by about k^2/12 = 0.2 percent
assert abs(lattice_speed / c_formula - 1) < 0.004

# The same slope in three directions, from Bloch matrices
for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    wave = 0.01 * np.array(direction) / np.linalg.norm(direction)
    hop = sum(np.exp(1j * np.dot(wave, s)) for s in steps)
    block = np.array([[6, hop], [-np.conj(hop), -6]])
    slope = np.abs(np.linalg.eigvals(block)).max() / 0.01
    assert abs(slope / c_formula - 1) < 1e-4


def cross(p, q):
    out = np.empty_like(p)
    out[:, 0] = p[:, 1] * q[:, 2] - p[:, 2] * q[:, 1]
    out[:, 1] = p[:, 2] * q[:, 0] - p[:, 0] * q[:, 2]
    out[:, 2] = p[:, 0] * q[:, 1] - p[:, 1] * q[:, 0]
    return out


def torque(m, drive, alpha, axis_ratio):
    """Lattice spin equation; m[sublattice, component, drive, plane].

    A spin has four opposite-sublattice neighbours in its own plane and
    one in each adjacent plane. axis_ratio is D/J.
    """
    other = m[::-1]
    padded = np.concatenate([other[..., :1], other, other[..., -1:]], axis=-1)
    field = -(4 * other + padded[..., 2:] + padded[..., :-2])
    field[:, 2] += 2 * axis_ratio * m[:, 2]
    field[0, 2] += drive
    field[1, 2] -= drive
    precession = cross(m, field)
    return (precession - alpha * cross(m, precession)) / (1 + alpha**2)


def uniform_modes(drive):
    """Eigenvalues of the torque Jacobian for the unfavoured uniform domain."""
    base = np.zeros((2, 3, 1, 1))
    base[0, 2], base[1, 2] = -1, 1
    jacobian = np.zeros((6, 6))
    for j in range(6):
        shift = np.zeros(6)
        shift[j] = 1e-3
        shift = shift.reshape(base.shape)
        change = (torque(base + shift, drive, 0, d_ratio)
                  - torque(base - shift, drive, 0, d_ratio))
        jacobian[:, j] = change.ravel() / 2e-3
    return np.linalg.eigvals(jacobian)


drive_limit = 2 * d_ratio
gap_numeric = np.abs(uniform_modes(0.0).imag).max()
assert abs(gap_numeric / gap_formula - 1) < 2e-3
assert uniform_modes(0.99 * drive_limit).real.max() < 1e-3
assert uniform_modes(1.01 * drive_limit).real.max() > 1e-2


def wall_position(m):
    return np.sum(((m[0, 2] - m[1, 2]) / 2 + 1) / 2, axis=-1)


def run_wall(drive_values, alpha, axis_ratio, scale):
    """Start a wall at rest; return speed, width, peak l, local-law error.

    scale stretches the sample and the run time.
    """
    start_width = np.sqrt(1 / (2 * axis_ratio))
    planes = np.arange(500 * scale)
    theta = 2 * np.arctan(np.exp((planes - 60 * scale) / start_width))
    neel = np.array([np.sin(theta), 0 * theta, np.cos(theta)])
    m = np.repeat(np.array([neel, -neel])[:, :, None, :],
                  len(drive_values), axis=2)
    h = drive_values[:, None]
    dt, total, mark = 0.1, 1200 * scale, 900 * scale
    for step in range(total):
        if step == mark:
            marked = wall_position(m)
        k1 = torque(m, h, alpha, axis_ratio)
        k2 = torque(m + dt / 2 * k1, h, alpha, axis_ratio)
        k3 = torque(m + dt / 2 * k2, h, alpha, axis_ratio)
        k4 = torque(m + dt * k3, h, alpha, axis_ratio)
        m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        m /= np.sqrt(np.sum(m**2, axis=1, keepdims=True))
    speed = (wall_position(m) - marked) / ((total - mark) * dt)
    n, net = (m[0] - m[1]) / 2, (m[0] + m[1]) / 2
    width = np.sum(n[0]**2 + n[1]**2, axis=-1) / 2
    peak_net = np.sqrt(np.sum(net**2, axis=0)).max(axis=-1)
    rate = torque(m, h, alpha, axis_ratio)
    predicted = np.cross(n, (rate[0] - rate[1]) / 2, axis=0) / 12
    mismatch = np.sqrt(np.sum((net - predicted)**2, axis=0)).max(axis=-1)
    return speed, width, peak_net, mismatch / peak_net


# Driven walls at the example's parameters
u_over_c = np.array([0.5, 1.0, 2.0])
drives = u_over_c * c_formula * damping / rest_width
assert drives.max() < drive_limit
v_numeric, width_numeric, moment_numeric, local_error = run_wall(
    drives, damping, d_ratio, 1)
v_formula = u_over_c * c_formula / np.sqrt(1 + u_over_c**2)
width_formula = rest_width * np.sqrt(1 - (v_formula / c_formula)**2)
moment_formula = v_formula / (12 * width_formula)
moment_error = np.abs(moment_numeric / moment_formula - 1)
# remaining differences are lattice corrections, largest for the fastest wall
assert np.all(np.abs(v_numeric / v_formula - 1) < 0.015)
assert np.all(np.abs(width_numeric / width_formula - 1) < 0.03)
assert np.all(v_numeric < c_formula)
assert np.all(local_error < 0.03)
assert np.all(moment_error[:2] < 0.03)
# lattice terms steepen the centre of the fastest, narrowest wall
assert moment_error[2] < 0.10

# Same v/c with twice the width and half the damping: a lattice error must shrink
wide = run_wall(drives[2:] / 4, damping / 2, d_ratio / 4, 2)
wide_error = abs(wide[2][0] / (moment_formula[2] / 2) - 1)
assert abs(wide[0][0] / v_formula[2] - 1) < 0.015
assert wide_error < 0.03
assert wide_error < 0.5 * moment_error[2]

# Boson matrices: thermal factor and mean bond in a Gaussian magnon state
levels = 16
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
a_op, b_op = np.kron(lower, np.eye(levels)), np.kron(np.eye(levels), lower)
na, nb, one = a_op.T @ a_op, b_op.T @ b_op, np.eye(levels**2)
pairing, temperature = 0.4, 0.4
pair_op = a_op @ b_op
energies, states = np.linalg.eigh(na + nb + pairing * (pair_op + pair_op.T))
weights = np.exp(-(energies - energies[0]) / temperature)
density = (states * (weights / weights.sum())) @ states.T
number = np.trace(density @ na)
pair = np.trace(density @ pair_op)
eps = np.sqrt(1 - pairing**2)
thermal = (eps / np.tanh(eps / (2 * temperature)) - 1) / 2
assert abs(number + pairing * pair - thermal) < 1e-5
root = np.sqrt(2 * spin)
plus_a = root * (one - na / (2 * spin)) @ a_op
plus_b = root * b_op.T @ (one - nb / (2 * spin))
bond = (spin * one - na) @ (nb - spin * one)
bond = bond + (plus_a @ (root * b_op) + (root * a_op.T) @ plus_b) / 2
assert abs(np.trace(density @ bond) + (spin - number - pair)**2) < 1e-4

# Quantum and thermal change of the magnon speed
grid = (np.arange(40) + 0.5) * np.pi / 40
cosine = np.cos(grid)
gamma = (cosine[:, None, None] + cosine[None, :, None] + cosine) / 3
magnon = np.sqrt(1 - gamma**2)


def speed_factor(tau):
    """Factor R for tau = kT / (6 J S R)."""
    return 1 + (1 - np.mean(magnon / np.tanh(magnon / (2 * tau)))) / (2 * spin)


def kelvin(tau):
    return 6 * exchange_spin * speed_factor(tau) * tau / boltzmann_ev


zero_point_factor = 1 + (1 - magnon.mean()) / (2 * spin)
peak = minimize_scalar(lambda t: -kelvin(t), bounds=(0.02, 3), method="bounded")
failure_temperature = kelvin(peak.x)
warm_factors = {}
for kelvins in (100, 200):
    tau = brentq(lambda t: kelvin(t) - kelvins, 0.02, peak.x)
    warm_factors[kelvins] = speed_factor(tau)


# Short magnon whose phase speed equals the formula speed at u/c = 2
def lattice_frequency(k):
    return np.sqrt((6 + 2 * d_ratio)**2 - (4 + 2 * np.cos(k))**2)


k_match = brentq(lambda k: lattice_frequency(k) - v_formula[-1] * k, 0.7, np.pi)
match_weight = 1 / np.cosh(np.pi * k_match * width_formula[-1] / 2)
wave_integral = quad(lambda x: np.cos(k_match * x)
                     / np.cosh(x / width_formula[-1]), -150, 150,
                     limit=500, epsabs=1e-10)[0]
assert abs(wave_integral / (np.pi * width_formula[-1]) - match_weight) < 1e-6

c_km_s = c_formula * speed_unit
print(f"JS = {exchange_spin:.4f} eV")
print(f"spacing a = {spacing:.2f} nm")
print(f"spin S = {spin:.1f}")
print(f"exchange J = {exchange:.4f} eV")
print(f"anisotropy D = {anisotropy:.1e} eV")
print(f"damping alpha = {damping:.3f}")
print(f"hbar = {hbar_ev_ps:.4e} eV ps")
print(f"speed unit JS a/hbar = {speed_unit:.3f} km/s")
print(f"hbar c = {c_formula * exchange_spin * spacing:.5f} eV nm")
print(f"speed limit c = {c_km_s:.2f} km/s")
print(f"c if pairs are counted twice = {2 * c_km_s:.2f} km/s")
print(f"lattice-matrix speed / c = {lattice_speed / c_formula:.4f}")
print(f"wall width at rest = {rest_width * spacing:.2f} nm")
print(f"magnon gap = {gap_formula * exchange_spin:.5f} eV")
print(f"time to cross 100 nm at c = {100 / c_km_s:.2f} ps")
for i, ratio in enumerate(u_over_c):
    h_ev = drives[i] * exchange_spin
    print(f"drive u/c = {ratio:.1f}: h = {h_ev:.3e} eV")
    print(f"  staggered field (g = 2) = {h_ev / (2 * bohr_magneton_ev):.3f} T")
    print(f"  speed, formula = {v_formula[i] * speed_unit:.3f} km/s")
    print(f"  speed, lattice spins = {v_numeric[i] * speed_unit:.3f} km/s")
    print(f"  width, formula = {width_formula[i] * spacing:.3f} nm")
    print(f"  width, lattice spins = {width_numeric[i] * spacing:.3f} nm")
    print(f"  peak net moment l, formula = {moment_formula[i]:.4f}")
    print(f"  peak net moment l, lattice spins = {moment_numeric[i]:.4f}")
print(f"largest error of local law for l = {100 * local_error.max():.2f} %")
print(f"peak-moment error, u/c = 2 = {100 * moment_error[2]:.2f} %")
print(f"same error, wall twice as wide = {100 * wide_error:.2f} %")
u_limit = drive_limit * rest_width / damping / c_formula
print(f"metastability limit of h = {drive_limit * exchange_spin:.2e} eV")
print(f"u/c at that limit = {u_limit:.3f}")
print(f"v/c at that limit = {u_limit / np.sqrt(1 + u_limit**2):.4f}")
print(f"zero-point speed factor = {zero_point_factor:.4f}")
print(f"c with zero-point factor = {zero_point_factor * c_km_s:.2f} km/s")
for kelvins, factor in warm_factors.items():
    print(f"speed factor at {kelvins} K = {factor:.4f}")
    print(f"c at {kelvins} K = {factor * c_km_s:.2f} km/s")
print(f"magnon estimate fails above = {failure_temperature:.0f} K")
print(f"matching magnon (u/c = 2), k a = {k_match:.3f}")
print(f"matching wavelength = {2 * np.pi / k_match * spacing:.2f} nm")
print(f"its relative weight in the ideal profile = {match_weight:.2e}")
print("tests ok")
```

Running it gives:

```
JS = 0.0050 eV
spacing a = 0.40 nm
spin S = 2.5
exchange J = 0.0020 eV
anisotropy D = 1.0e-05 eV
damping alpha = 0.010
hbar = 6.5821e-04 eV ps
speed unit JS a/hbar = 3.039 km/s
hbar c = 0.00693 eV nm
speed limit c = 10.53 km/s
c if pairs are counted twice = 21.05 km/s
lattice-matrix speed / c = 0.9979
wall width at rest = 4.00 nm
magnon gap = 0.00173 eV
time to cross 100 nm at c = 9.50 ps
drive u/c = 0.5: h = 8.660e-06 eV
  staggered field (g = 2) = 0.075 T
  speed, formula = 4.707 km/s
  speed, lattice spins = 4.699 km/s
  width, formula = 3.578 nm
  width, lattice spins = 3.571 nm
  peak net moment l, formula = 0.0144
  peak net moment l, lattice spins = 0.0145
drive u/c = 1.0: h = 1.732e-05 eV
  staggered field (g = 2) = 0.150 T
  speed, formula = 7.443 km/s
  speed, lattice spins = 7.417 km/s
  width, formula = 2.828 nm
  width, lattice spins = 2.816 nm
  peak net moment l, formula = 0.0289
  peak net moment l, lattice spins = 0.0291
drive u/c = 2.0: h = 3.464e-05 eV
  staggered field (g = 2) = 0.299 T
  speed, formula = 9.415 km/s
  speed, lattice spins = 9.320 km/s
  width, formula = 1.789 nm
  width, lattice spins = 1.770 nm
  peak net moment l, formula = 0.0577
  peak net moment l, lattice spins = 0.0612
largest error of local law for l = 1.43 %
peak-moment error, u/c = 2 = 6.06 %
same error, wall twice as wide = 1.18 %
metastability limit of h = 5.00e-05 eV
u/c at that limit = 2.887
v/c at that limit = 0.9449
zero-point speed factor = 1.0194
c with zero-point factor = 10.73 km/s
speed factor at 100 K = 1.0022
c at 100 K = 10.55 km/s
speed factor at 200 K = 0.9035
c at 200 K = 9.51 km/s
magnon estimate fails above = 304 K
matching magnon (u/c = 2), k a = 1.195
matching wavelength = 2.10 nm
its relative weight in the ideal profile = 4.52e-04
tests ok
```
